# Subtracting inverse mobilities underestimates the remote-limited mobility: a program that tests the result

```python
"""
Result under test: for two devices that differ only by a remote scatterer,
    1/mu_x = 1/mu_tot - 1/mu_ref   gives   mu_x <= mu_r,
where mu_r is the mobility limited by the remote scatterer alone.
mu = (e/m) <1/rate>, <.> = average over energy E with weight E(-df/dE).
H(rate) = 1/<1/rate>; r0 = reference rate, r = remote rate (both in 1/s).
Example: remote charges above a thin silicon film (one 2D subband).
Internal units: eV, nm, s; mobilities in cm2/Vs.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.special import expit

# ---------- inputs ----------
TEMP = 300.0
MASS, MASS_Z, VALLEYS = 0.19, 0.916, 2
DENSITY = 0.03            # electrons per nm2
N_REMOTE = 0.20           # remote charges per nm2
FILM, INTERLAYER, HIGHK = 3.0, 1.0, 2.0
EPS_SI, EPS_OX, EPS_HK = 11.7, 3.9, 20.0
MU_REF = 400.0

HBAR = const.hbar / const.e
KT = const.k * TEMP / const.e
HB2M = const.hbar**2 / (MASS * const.m_e) / const.e * 1e18   # hbar^2/m
E2_EPS0 = const.e / const.epsilon_0 * 1e9                    # e^2/eps0
MOB = 1e4 * const.e / (MASS * const.m_e)
DOS = VALLEYS / (np.pi * HB2M)


def gauss(n, a, b):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def reduced_level(kt):
    """Chemical potential over kT for the fixed sheet density."""
    return np.log(np.expm1(DENSITY / (DOS * kt)))


ETA = reduced_level(KT)


def fermi(energy):
    return expit(ETA - energy / KT)


def energy_grid(kt):
    """Energies and the unnormalized weights E(-df/dE)dE."""
    top = DENSITY / DOS + 40 * kt
    u, du = gauss(400, 0, 1)
    energy = top * u**2
    x = reduced_level(kt) - energy / kt
    return energy, energy * expit(x) * expit(-x) / kt * 2 * top * u * du


ENERGY, raw = energy_grid(KT)
# integration by parts: the weights must sum to density / DOS
assert abs(raw.sum() * DOS / DENSITY - 1) < 1e-8
W = raw / raw.sum()


def H(rate, weight=None):
    weight = W if weight is None else weight
    return 1 / np.sum(weight / rate)


def mobility(rate):
    return MOB / H(rate)


# ---------- electrostatics of the layer stack ----------
POL0 = DOS * fermi(0.0)      # dn / d(chemical potential)


def uniform_pol(q):
    return POL0


def through(q, y, eps, h):
    c, s = np.cosh(q * h), np.sinh(q * h)
    drop = 1 / (c + y / eps * s)
    return eps * (s + y / eps * c) * drop, drop


def potential(q, pol=uniform_pol):
    """Screened energy at mid-film of one remote charge, eV nm2."""
    y, _ = through(q, EPS_OX, EPS_SI, FILM / 2)
    y = y + E2_EPS0 * pol(q) / q
    y, drop_si = through(q, y, EPS_SI, FILM / 2)
    y, drop_ox = through(q, y, EPS_OX, INTERLAYER)
    gate = EPS_HK / np.tanh(q * HIGHK)
    return E2_EPS0 / (q * (y + gate)) * drop_si * drop_ox


def potential_grid(q, h=0.01):
    """Same quantity from a finite-volume Poisson solution."""
    edges = np.cumsum([HIGHK, INTERLAYER, FILM])
    total = edges[-1] + 25 / q
    cells = int(round(total / h))
    mid = (np.arange(cells) + 0.5) * h
    eps = np.select([mid < edges[0], mid < edges[1], mid < edges[2]],
                    [EPS_HK, EPS_OX, EPS_SI], EPS_OX)
    left, right = eps[:-1], eps[1:]
    diag = (left + right) / h + q**2 * h * (left + right) / 2
    sheet = int(round((edges[1] + FILM / 2) / h)) - 1
    diag[sheet] += E2_EPS0 * POL0
    band = np.zeros((3, cells - 1))
    band[1] = diag
    band[0, 1:] = -eps[1:-1] / h
    band[2, :-1] = -eps[1:-1] / h
    source = np.zeros(cells - 1)
    source[int(round(edges[0] / h)) - 1] = E2_EPS0
    return solve_banded((1, 1), band, source)[sheet]


for q_test in (0.2, 0.5, 1.2):
    assert abs(potential_grid(q_test) / potential(q_test) - 1) < 5e-4

# ---------- remote Coulomb rate ----------
# golden rule with linear screening; not reliable near 1e14 charges per cm2
THETA, DTHETA = gauss(96, 0, np.pi)


def remote_rate(energy, pol=uniform_pol):
    k = np.sqrt(2 * np.asarray(energy) / HB2M)
    q = 2 * k[:, None] * np.sin(THETA / 2)
    angular = (potential(q, pol)**2 * (1 - np.cos(THETA))) @ DTHETA
    return N_REMOTE * angular / (np.pi * HB2M * HBAR)


# golden rule summed over final states on a plane mesh, broadened delta
K0, step, width = 0.36, 0.004, 0.0015
axis = (np.arange(-150, 150) + 0.5) * step
kx, ky = np.meshgrid(axis, axis, indexing="ij")
gap_e = HB2M / 2 * (kx**2 + ky**2 - K0**2)
delta = np.exp(-gap_e**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))
v2 = potential(np.hypot(kx - K0, ky))**2
loss = 1 - kx / np.hypot(kx, ky)
rate_mesh = (2 * np.pi / HBAR * N_REMOTE * np.sum(v2 * loss * delta)
             * step**2 / (2 * np.pi)**2)
rate_formula = remote_rate(np.array([HB2M * K0**2 / 2]))[0]
assert abs(rate_mesh / rate_formula - 1) < 0.01   # broadening error

R = remote_rate(ENERGY)
R0 = np.full_like(ENERGY, MOB / MU_REF)
mu_r, mu_tot = mobility(R), mobility(R0 + R)


def subtract(total, reference):
    return 1 / (1 / total - 1 / reference)


mu_x = subtract(mu_tot, MU_REF)

# mobility from the field-driven distribution on a plane mesh
axis = (np.arange(-100, 100) + 0.5) * 0.025
kx, ky = np.meshgrid(axis, axis, indexing="ij")
e_mesh = HB2M / 2 * (kx**2 + ky**2)
dk = 1e-4
slope = (fermi(HB2M / 2 * ((kx + dk)**2 + ky**2))
         - fermi(HB2M / 2 * ((kx - dk)**2 + ky**2))) / (2 * dk)
tau = 1 / (MOB / MU_REF + remote_rate(e_mesh.ravel()))
velocity = HB2M * kx / HBAR
drift = -np.sum(velocity * tau.reshape(kx.shape) * slope) / HBAR
mu_mesh = drift / np.sum(fermi(e_mesh)) * 1e-14   # nm2/Vs to cm2/Vs
assert abs(mu_mesh / mu_tot - 1) < 1e-3

# ---------- inequality, equality case, exact excess ----------
rng = np.random.default_rng(4)
for _ in range(2000):
    a, b = np.exp(2 * rng.normal(size=(2, 6)))
    p = rng.random(6) + 0.01
    p /= p.sum()
    assert H(a + b, p) >= (H(a, p) + H(b, p)) * (1 - 1e-12)
assert abs(H(R + 2.7 * R) - H(R) - H(2.7 * R)) < 1e-10 * H(R)
assert mu_x < mu_r


def with_mobility(rate, target):
    return rate * mobility(rate) / target


K = np.sqrt(2 * ENERGY / HB2M)
q_rough = 2 * K[:, None] * np.sin(THETA / 2)
CORR = 1.5
rough = (np.exp(-(q_rough * CORR)**2 / 4) * (1 - np.cos(THETA))) @ DTHETA
R_ROUGH = with_mobility(with_mobility(R0, 1) + with_mobility(rough, 1),
                        MU_REF)

for ref in (R0, R_ROUGH):
    psi = [H(x) / x for x in (ref + R, ref, R)]
    excess = np.sum(W * (ref * (psi[0] - psi[1])**2
                         + R * (psi[0] - psi[2])**2))
    direct = H(ref + R) - H(ref) - H(R)
    assert direct > 0 and abs(excess / direct - 1) < 1e-7


# ---------- dependence on the strength of the remote source ----------
def ratio(ref, rem, weight=None):
    return H(rem, weight) / (H(ref + rem, weight) - H(ref, weight))


def weak_ratio(ref, rem):
    return H(rem) * np.sum(W / ref)**2 / np.sum(W * rem / ref**2)


for ref in (R0, R_ROUGH):
    scan = np.array([ratio(ref, s * R) for s in np.logspace(-4, 4, 30)])
    assert np.all(np.diff(scan) > 0)
    assert abs(scan[0] / weak_ratio(ref, R) - 1) < 1e-3
    assert abs(scan[-1] - 1) < 0.01

# same rates, cold distribution: a narrow energy range carries the current
e_cold, w_cold = energy_grid(KT * 10 / TEMP)
w_cold = w_cold / w_cold.sum()
cold = ratio(np.full_like(e_cold, MOB / MU_REF), remote_rate(e_cold), w_cold)
assert 0 < 1 - cold < 0.1 * (1 - mu_x / mu_r)

# ---------- inelastic remote phonon: full linearized operator ----------
PHONON, M, MU_PH = 0.020, 20, 1000.0
eg = (np.arange(700) + 0.5) * PHONON / M
kg, fg = np.sqrt(2 * eg / HB2M), fermi(eg)
wg = eg * fg * (1 - fg)
wg /= wg.sum()
lo = np.arange(len(eg) - M)
hi = lo + M
th, dth = gauss(240, 0, np.pi)
qp = np.sqrt(kg[lo, None]**2 + kg[hi, None]**2
             - 2 * kg[lo, None] * kg[hi, None] * np.cos(th))
coupling = np.exp(-2 * qp * (INTERLAYER + FILM / 2)) / qp
a0, a1 = coupling @ dth, (coupling * np.cos(th)) @ dth
bose = 1 / np.expm1(PHONON / KT)
up = bose * (1 - fg[hi]) / (1 - fg[lo])
down = (bose + 1) * (1 - fg[lo]) / (1 - fg[hi])
C = np.zeros((len(eg), len(eg)))
C[lo, lo] += wg[lo] * up * a0
C[hi, hi] += wg[hi] * down * a0
C[lo, hi] -= wg[lo] * up * a1 * np.sqrt(eg[hi] / eg[lo])
C[hi, lo] -= wg[hi] * down * a1 * np.sqrt(eg[lo] / eg[hi])
assert np.max(np.abs(C - C.T)) < 1e-10 * np.max(np.abs(C))
scaled = C / np.sqrt(np.outer(wg, wg))
assert np.linalg.eigvalsh((scaled + scaled.T) / 2)[0] > 0


def operator_mobility(op):
    times = np.linalg.solve(op / wg[:, None], np.ones(len(wg)))
    return MOB * np.sum(wg * times)


C *= operator_mobility(C) / MU_PH
ph_tot = operator_mobility(C + np.diag(wg * MOB / MU_REF))
ph_x = subtract(ph_tot, MU_REF)
assert ph_x < MU_PH * (1 - 1e-4)

# ---------- size of neglected effects ----------
# static polarization from its definition as a sum over states
ax = (np.arange(-150, 150) + 0.5) * 0.03
ay = (np.arange(-75, 75) + 0.5) * 0.03
px, py = np.meshgrid(ax, ay, indexing="ij")
q_tab = np.linspace(0.01, 4.8, 80)
pol_tab = []
for q in q_tab:
    e_minus = HB2M / 2 * ((px - q / 2)**2 + py**2)
    e_plus = HB2M / 2 * ((px + q / 2)**2 + py**2)
    terms = (fermi(e_minus) - fermi(e_plus)) / (HB2M * px * q)
    pol_tab.append(2 * VALLEYS * terms.sum() * 0.03**2 / (2 * np.pi)**2)
assert abs(pol_tab[0] / POL0 - 1) < 1e-3


def full_pol(q):
    return np.interp(q, q_tab, pol_tab)


R_FULL = remote_rate(ENERGY, full_pol)

OPTICAL = 0.060
n_op = 1 / np.expm1(OPTICAL / KT)
blocked = 1 - fermi(ENERGY)
optical = (n_op * (1 - fermi(ENERGY + OPTICAL)) / blocked
           + (n_op + 1) * (ENERGY > OPTICAL)
           * (1 - fermi(ENERGY - OPTICAL)) / blocked)
R_OPT = with_mobility(with_mobility(R0, 1) + with_mobility(optical, 1),
                      MU_REF)

k_th = np.sqrt(2 * KT / HB2M)
z, dz = gauss(40, -FILM / 2, FILM / 2)
thickness = np.sum(dz * 2 / FILM * np.cos(np.pi * z / FILM)**2
                   * np.cosh(k_th * z))

well = np.pi**2 * HB2M * MASS / (2 * FILM**2)
split_2 = 3 * well / MASS_Z
split_primed = well / MASS - well / MASS_Z
pop = [VALLEYS * MASS * np.log1p(np.exp(ETA)),
       VALLEYS * MASS * np.log1p(np.exp(ETA - split_2 / KT)),
       4 * np.sqrt(MASS * MASS_Z) * np.log1p(np.exp(ETA - split_primed / KT))]
upper = (pop[1] + pop[2]) / sum(pop)
ALPHA = 0.5
mean_e = np.sum(W * ENERGY)
q_th = 2 * k_th * np.sin(THETA / 2)
born = np.sum(potential(q_th) * DTHETA) / np.pi / (2 * HB2M)

# ---------- two-group illustration ----------
half = np.array([0.5, 0.5])
g0, g1 = np.array([1.0, 1.0]), np.array([1.0, 3.0])
toy_tot, toy_r = 1 / H(g0 + g1, half), 1 / H(g1, half)
toy_x = subtract(toy_tot, 1 / H(g0, half))

# ---------- output ----------
print(f"toy: rates reference {g0}, remote {g1}, equal weights")
print(f"toy: mean time total {toy_tot:.4f}, remote true {toy_r:.4f}, "
      f"subtracted {toy_x:.4f}")
print(f"temperature {TEMP:.0f} K, kT {KT*1e3:.2f} meV")
print(f"in-plane mass {MASS} m_e, normal mass {MASS_Z} m_e, "
      f"valleys {VALLEYS}")
print(f"film {FILM} nm, SiO2 {INTERLAYER} nm, high-k {HIGHK} nm")
print(f"permittivities Si {EPS_SI}, SiO2 {EPS_OX}, high-k {EPS_HK}")
print(f"electron density {DENSITY*1e14:.2e} /cm2")
print(f"remote charge density {N_REMOTE*1e14:.2e} /cm2")
print(f"chemical potential above subband edge {ETA*KT*1e3:.2f} meV")
print(f"occupation at subband edge {fermi(0.0):.3f}")
print(f"dn/d(chemical potential) {POL0*1e14:.3e} /(eV cm2)")
for q in (0.2, 0.5, 1.2):
    print(f"V at q={q} /nm: formula {potential(q):.5f}, "
          f"Poisson grid {potential_grid(q):.5f} eV nm2")
for e in (0.01, 0.03, 0.06, 0.12):
    print(f"remote rate at {e*1e3:.0f} meV: "
          f"{remote_rate(np.array([e]))[0]:.3e} /s")
print(f"reference rate, all energies: {R0[0]:.3e} /s")
print(f"reference mobility {MU_REF:.1f} cm2/Vs")
print(f"total mobility {mu_tot:.1f} cm2/Vs (plane mesh {mu_mesh:.1f})")
print(f"true remote-limited mobility {mu_r:.1f} cm2/Vs")
print(f"subtracted remote mobility {mu_x:.1f} cm2/Vs")
print(f"subtracted/true {mu_x/mu_r:.4f}")
print(f"charge density inferred from subtraction "
      f"{N_REMOTE*1e14*mu_r/mu_x:.3e} /cm2")
print(f"Matthiessen estimate of total mobility "
      f"{1/(1/MU_REF+1/mu_r):.1f} cm2/Vs")
for s in (0.05, 0.25, 1.0, 5.0):
    t = mobility(R0 + s * R)
    print(f"N={s*N_REMOTE*1e14:.1e} /cm2: total {t:.1f}, true "
          f"{mu_r/s:.0f}, subtracted {subtract(t, MU_REF):.0f} cm2/Vs, "
          f"ratio {ratio(R0, s*R):.4f}")
print(f"weak-source limit of ratio {weak_ratio(R0, R):.4f}")
print(f"ratio with same rates, 10 K distribution {cold:.4f}")
even = (1 / mu_tot - 1 / mu_r) * MU_REF - 1
print(f"control rate excess that hides the error {100*even:.2f} %")
print(f"subtracted, control rate 10 % too high "
      f"{subtract(mu_tot, MU_REF/1.1):.1f} cm2/Vs")
print(f"remote phonon {PHONON*1e3:.0f} meV: true {MU_PH:.1f}, total "
      f"{ph_tot:.2f}, subtracted {ph_x:.1f} cm2/Vs")
print(f"ratio, 1/mu_ref partly from unscreened roughness (corr. length {CORR} nm) "
      f"{ratio(R_ROUGH, R):.4f}")
print(f"ratio, 1/mu_ref partly from {OPTICAL*1e3:.0f} meV phonons "
      f"{ratio(R_OPT, R):.4f}")
print(f"q-dependent screening: true {mobility(R_FULL):.1f} cm2/Vs, "
      f"ratio {ratio(R0, R_FULL):.4f}")
print(f"thermal wavevector {k_th:.3f} /nm")
print(f"film-thickness factor there, on bare V but not on screening {thickness:.4f}")
print(f"subband gaps {split_2*1e3:.0f} and {split_primed*1e3:.0f} meV, "
      f"upper share {100*upper:.2f} %")
print(f"current-weighted mean energy {mean_e*1e3:.1f} meV")
print(f"mass rise 2*alpha*E, alpha {ALPHA} /eV: {200*ALPHA*mean_e:.1f} %")
print(f"Born s-wave phase at thermal wavevector {born:.3f} rad")
print("no test failed")
```

Output:

```
toy: rates reference [1. 1.], remote [1. 3.], equal weights
toy: mean time total 0.3750, remote true 0.6667, subtracted 0.6000
temperature 300 K, kT 25.85 meV
in-plane mass 0.19 m_e, normal mass 0.916 m_e, valleys 2
film 3.0 nm, SiO2 1.0 nm, high-k 2.0 nm
permittivities Si 11.7, SiO2 3.9, high-k 20.0
electron density 3.00e+12 /cm2
remote charge density 2.00e+13 /cm2
chemical potential above subband edge 1.92 meV
occupation at subband edge 0.519
dn/d(chemical potential) 8.232e+13 /(eV cm2)
V at q=0.2 /nm: formula 0.18011, Poisson grid 0.18011 eV nm2
V at q=0.5 /nm: formula 0.08879, Poisson grid 0.08879 eV nm2
V at q=1.2 /nm: formula 0.01049, Poisson grid 0.01049 eV nm2
remote rate at 10 meV: 1.195e+13 /s
remote rate at 30 meV: 3.395e+12 /s
remote rate at 60 meV: 1.164e+12 /s
remote rate at 120 meV: 3.762e+11 /s
reference rate, all energies: 2.314e+13 /s
reference mobility 400.0 cm2/Vs
total mobility 365.7 cm2/Vs (plane mesh 365.7)
true remote-limited mobility 9983.6 cm2/Vs
subtracted remote mobility 4259.3 cm2/Vs
subtracted/true 0.4266
charge density inferred from subtraction 4.688e+13 /cm2
Matthiessen estimate of total mobility 384.6 cm2/Vs
N=1.0e+12 /cm2: total 397.9, true 199673, subtracted 75638 cm2/Vs, ratio 0.3788
N=5.0e+12 /cm2: total 390.0, true 39935, subtracted 15616 cm2/Vs, ratio 0.3910
N=2.0e+13 /cm2: total 365.7, true 9984, subtracted 4259 cm2/Vs, ratio 0.4266
N=1.0e+14 /cm2: total 290.1, true 1997, subtracted 1055 cm2/Vs, ratio 0.5286
weak-source limit of ratio 0.3755
ratio with same rates, 10 K distribution 0.9924
control rate excess that hides the error 5.38 %
subtracted, control rate 10 % too high -65702.5 cm2/Vs
remote phonon 20 meV: true 1000.0, total 277.63, subtracted 907.5 cm2/Vs
ratio, 1/mu_ref partly from unscreened roughness (corr. length 1.5 nm) 0.5250
ratio, 1/mu_ref partly from 60 meV phonons 0.2517
q-dependent screening: true 7848.1 cm2/Vs, ratio 0.4528
thermal wavevector 0.359 /nm
film-thickness factor there, on bare V but not on screening 1.0191
subband gaps 137 and 174 meV, upper share 1.48 %
current-weighted mean energy 61.9 meV
mass rise 2*alpha*E, alpha 0.5 /eV: 6.2 %
Born s-wave phase at thermal wavevector 0.134 rad
no test failed
```
